# Incremental Fock construction in Hartree–Fock: screening savings, accumulated error and stalling: a program that tests the result

```python
"""Incremental Fock build from the difference density (closed-shell HF).
Tests: linearity of G (vs pyscf J,K), Schwarz bound, Gaussian-chain counting
model, error identity and bounds, saturation for a geometric density sequence,
the feedback recursion, freezing, energy error orders, and full rebuilds."""
import numpy as np
from math import pi, log, sqrt
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, scf

scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
tau = 1e-8
SLACK = 1e-10   # integral library drops primitives near exp(-60): Q of far pairs is cut
print(f"1 hartree = {EV:.6f} eV, 1 bohr = {BOHR:.6f} angstrom, tau = {tau:.0e} hartree")

def schwarz(eri):
    q = np.sqrt(np.abs(np.einsum('ijij->ij', eri)))
    return 0.5 * (q + q.T)

# ---- counting model: chain of single s Gaussians ----
a0, a, N = 0.25, 2.0, 20
ch = gto.M(atom=[('H', (0, 0, a * i)) for i in range(N)], unit='Bohr',
           basis={'H': [[0, [a0, 1.0]]]}, verbose=0)
Qc = schwarz(ch.intor('int2e'))
Q02 = 2 * sqrt(a0 / pi)
for m in range(5):
    assert abs(Qc[0, m]**2 / (Q02 * np.exp(-a0 * (a * m)**2)) - 1) < 1e-8
print(f"model: a0={a0} bohr^-2, a={a} bohr={a*BOHR:.4f} angstrom, N={N}, Q0^2={Q02:.4f} hartree")
for dl in (1.0, 1e-2, 1e-4, 1e-6):
    cnt = int((np.multiply.outer(Qc, Qc) * dl >= tau).sum())
    L = log(Q02 * dl / tau); r2 = 2 * L / (a0 * a * a)
    lat = sum((N - abs(m)) * (N - abs(p)) for m in range(-N, N + 1)
              for p in range(-N, N + 1) if m * m + p * p <= r2)
    cont = N * N * pi * r2 - 8 / 3 * N * r2**1.5 + r2**2 / 2
    assert cnt == lat and abs(cnt / cont - 1) < 0.12   # lattice graininess
    print(f" delta={dl:.0e} L={L:.3f} rho^2={r2:.3f} kept={cnt} continuum={cont:.0f}")
sq = np.zeros(401); sq[0] = 1; sq[np.arange(1, 21)**2] = 2
p6 = np.array([1.0])
for _ in range(6):
    p6 = np.convolve(p6, sq)[:401]
ratio6 = p6.sum() / (pi**3 / 6 * 400.0**3)
assert abs(ratio6 - 1) < 0.02
print(f"d=3, rho^2=400: lattice count / (pi^3 rho^6/6) = {ratio6:.4f}")

# ---- single monotone mode: explicit neglected sum ----
for r in (0.5, 0.9):
    wC = 0.03
    neg = sum(wC * r**k for k in range(2000) if wC * r**k < tau)
    kw = int(np.floor(log(wC / tau) / log(1 / r))) + 1
    assert abs(neg / (wC * r**kw / (1 - r)) - 1) < 1e-10
    assert r * tau / (1 - r) <= neg < tau / (1 - r)
    print(f"one mode wC={wC} hartree r={r}: k_w={kw}, neglected/tau={neg/tau:.3f}, 1/(1-r)={1/(1-r):.1f}")

# ---- H10 chain ----
d1, d2 = 0.74, 1.50
z = [(i // 2) * (d1 + d2) + (i % 2) * d1 for i in range(10)]
mol = gto.M(atom=[('H', (0, 0, x / BOHR)) for x in z], unit='Bohr', basis='6-31g', verbose=0)
n, nocc, Enuc = mol.nao, 5, mol.energy_nuc()
S, I = mol.intor('int1e_ovlp'), mol.intor('int2e')
h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
Q = schwarz(I); W = np.multiply.outer(Q, Q); Wmax = W.max()
assert np.all(np.abs(I) <= W * (1 + 1e-8) + 1e-11)
Gmat = (I - 0.5 * I.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
G = lambda D: (Gmat @ D.ravel()).reshape(n, n)
energy = lambda D: np.sum(D * (h + 0.5 * G(D))) + Enuc
amax = lambda X: np.abs(X).max()

def aufbau(F):
    e, C = eigh(F, S)
    return 2 * C[:, :nocc] @ C[:, :nocc].T, e

def exact_scf(h1, D):
    for _ in range(1000):
        P, e = aufbau(h1 + G(D))
        if amax(P - D) < 1e-12:
            break
        D = 0.5 * (D + P)
    assert amax(P - D) < 1e-10
    return P, e

def jk(T, X):
    return np.einsum('ijkl,kl->ij', T, X), np.einsum('ikjl,kl->ij', T, X)

def screen(X, t=tau):
    A = np.abs(X)
    M = np.maximum(A[:, :, None, None], A[None, None, :, :])
    d = np.maximum(np.maximum(M, M.transpose(0, 2, 1, 3)), M.transpose(0, 2, 3, 1))
    skip = W * d < t
    bj, bk = jk(np.where(skip, W, 0.0), A)
    return skip, bj + 0.5 * bk

mf = scf.RHF(mol); mf.conv_tol = 1e-12
D0 = np.array(mf.get_init_guess(key='minao')); Epy = mf.kernel()
Ds, es = exact_scf(h, D0); Es = energy(Ds)
assert abs(Es - Epy) < 1e-8
vj, vk = mf.get_jk(mol, Ds - D0)
assert amax(G(Ds) - G(D0) - (vj - 0.5 * vk)) < 1e-10
_, Cs = eigh(h + G(Ds), S); Co, Cv = Cs[:, :nocc], Cs[:, nocc:]

def chi(V):
    """First-order change of the aufbau density under F -> F + V."""
    Y = Co @ ((Co.T @ V @ Cv) / (es[:nocc, None] - es[None, nocc:])) @ Cv.T
    return 2 * (Y + Y.T)

skf, bf = screen(Ds); nfull = int((~skf).sum())
jf, kf = jk(np.where(skf, I, 0.0), Ds); eps_full = amax(jf - 0.5 * kf)
eta = 10 * bf.max()
print(f"H10: d1={d1}, d2={d2} angstrom ({d1/BOHR:.4f}, {d2/BOHR:.4f} bohr), n={n}, n^4={n**4}")
print(f"E* = {Es:.9f} hartree = {Es*EV:.5f} eV; HOMO = {es[nocc-1]:.6f} hartree = {es[nocc-1]*EV:.4f} eV")
print(f"Qmax^2 = {Wmax:.4f} hartree, max|D*| = {amax(Ds):.4f}, 1.5 n^2 tau = {1.5*n*n*tau:.1e} hartree")
print(f"full build at D*: kept={nfull} ({nfull/n**4:.4f}), max|eps|={eps_full:.3e}, bound={bf.max():.3e} hartree")
print(f"eta = 10 x full-build bound = {eta:.3e} hartree; tau/Qmax^2 = {tau/Wmax:.3e}")

def run(alpha, nmax, open_loop=False, period=None, tol=None, switch=None,
        start=None, tau0=tau, stop=1e-12):
    D = (D0 if start is None else start).copy()
    Dold, T, Fold = np.zeros((n, n)), np.zeros_like(W), None
    delta, kept, emax, bmax, nreb, switched = [], [], [], [], -1, False
    for k in range(nmax):
        dD = D - Dold; dk = amax(dD)
        switched = switched or (switch is not None and dk < switch)
        full = k == 0 or switched or (period is not None and k % period == 0)
        X = D if full else dD
        skip, b = screen(X, tau0 if k == 0 else tau)
        if not full and tol is not None and (B + b).max() > tol:
            full, X = True, D
            skip, b = screen(X)
        if full:
            Gt, B, esum, since = np.zeros((n, n)), np.zeros((n, n)), np.zeros((n, n)), 0
            nreb += 1
        J, K = jk(np.where(skip, 0.0, I), X); Gt = Gt + J - 0.5 * K
        J, K = jk(np.where(skip, I, 0.0), X); esum = esum - (J - 0.5 * K)
        B = B + b; since += 1
        GD = G(D); eps = Gt - GD
        assert amax(eps - esum) < 1e-11                  # error identity
        assert np.all(np.abs(eps) <= B + SLACK)          # running bound
        assert B.max() <= 1.5 * n * n * tau * since      # crude bound
        assert tol is None or B.max() <= tol
        if k > 0 and open_loop:
            T += np.where(skip, W, 0.0) * np.abs(X)[None, None]
        delta.append(dk); kept.append(int((~skip).sum()))
        emax.append(amax(eps)); bmax.append(B.max())
        F = h + (GD if open_loop else Gt)
        P, e = aufbau(F)
        Dold, D = D, D + alpha * (P - D)
        new = D - Dold
        if k > 0 and dk < 1e-5:   # feedback recursion; chi is taken at the solution
            pred = (1 - alpha) * dD + alpha * chi(F - Fold)
            assert amax(new - pred) < 2e-2 * max(dk, amax(new)) + 1e-12
        Fold = F
        if amax(new) < stop:
            break
    R = dict(delta=np.array(delta), kept=np.array(kept), emax=emax, bmax=bmax,
             T=T, nreb=nreb, eps=eps, alpha=alpha)
    if not open_loop:
        epsf = Gt - G(P)
        dE = np.sum(P * (h + 0.5 * Gt)) + Enuc - Es
        first = 0.5 * np.sum(Ds * epsf)
        assert abs(dE - first) < 2e-11                   # reported error is first order
        comm = lambda Fm, Dm: amax(Fm @ Dm @ S - S @ Dm @ Fm)
        R.update(eps=epsf, dE=dE, first=first, app=comm(h + Gt, D),
                 true=comm(h + G(P), P), homo=e[nocc - 1] - es[nocc - 1])
    return R

def freeze_step(R):
    """First step with nothing kept; checks permanence and the ratio 1-alpha."""
    dl, kp = R['delta'], R['kept']
    zero = np.nonzero(kp == 0)[0]
    assert np.all(kp[Wmax * dl < tau] == 0)              # sufficient condition
    if zero.size == 0:
        return None
    k0 = int(zero[0])
    assert np.all(kp[k0:] == 0)
    assert np.allclose((dl[k0 + 1:] / dl[k0:-1])[:3], 1 - R['alpha'], rtol=1e-5)
    return k0

def report(name, R):
    print(f"[{name}] steps={len(R['kept'])}, rebuilds={R['nreb']}, cost={R['kept'].sum()/nfull:.1f} full, last delta={R['delta'][-1]:.2e}")
    print(f"  max|eps|={amax(R['eps']):.3e}, bound={R['bmax'][-1]:.3e}, comm app={R['app']:.1e}, true={R['true']:.2e} hartree")
    print(f"  E_rep-E*={R['dE']:.4e} hartree={R['dE']*EV:.3e} eV, Tr(D*eps)/2={R['first']:.4e} hartree, dHOMO={R['homo']*EV:.2e} eV")

# ---- open loop: densities follow the exact F, so delta_k decays roughly geometrically ----
op = {}
for alpha in (0.5, 0.1):
    R = op[alpha] = run(alpha, 450, open_loop=True, stop=1e-10)
    dl, kp = R['delta'], R['kept']; ks = np.arange(len(dl))
    assert dl[-1] < 1e-9
    win = ks[(dl < 1e-5) & (dl > 1e-8)]
    r = (dl[win[-1]] / dl[win[0]])**(1 / (win[-1] - win[0]))
    C = (dl[1:] / r**ks[1:]).max()                       # envelope delta_k <= C r^k for k >= 1
    kw = np.maximum(0, np.floor(np.log(np.maximum(W, 1e-300) * C / tau) / log(1 / r)) + 1)
    assert np.all(R['T'] <= tau * (kw + 1 / (1 - r)))    # per-term saturation bound
    assert np.all(kp[Wmax * dl < tau] == 0) and kp[-1] == 0
    k0 = int(ks[kp == 0][0])
    print(f"[open loop alpha={alpha}] r={r:.4f}, 1/(1-r)={1/(1-r):.2f}, C={C:.3e}, kept=0 from k={k0}, mean cost={kp[:k0].mean()/nfull:.3f} full")
    print(f"  saturated max|eps|={R['emax'][-1]:.3e}, bound={R['bmax'][-1]:.3e} hartree, max per-term Schwarz bound on neglect={R['T'].max()/tau:.2f} tau")
assert op[0.1]['emax'][-1] > op[0.5]['emax'][-1]
print(f"saturated eps ratio alpha 0.1/0.5 = {op[0.1]['emax'][-1]/op[0.5]['emax'][-1]:.2f}")
R = op[0.1]
print("open loop alpha=0.1: k, delta_k, kept/n^4, max|eps|, bound (hartree)")
for k in (0, 1, 25, 50, 100, 150, 200):
    if k < len(R['kept']):
        assert R['kept'][k] <= (W * R['delta'][k] >= tau).sum()
        print(f" {k:4d} {R['delta'][k]:.3e} {R['kept'][k]/n**4:.4f} {R['emax'][k]:.3e} {R['bmax'][k]:.3e}")

# ---- closed loop without rebuild: freeze or stall ----
for alpha, nmax in ((0.5, 200), (0.1, 300)):
    Rc = run(alpha, nmax); k0 = freeze_step(Rc)
    report(f"closed alpha={alpha}", Rc)
    dl = Rc['delta']
    if k0 is None:
        gain = (dl[-1] / dl[-51])**(1 / 50)
        print(f"  not frozen; last 50 steps: median delta={np.median(dl[-50:])/tau:.2f} tau, mean gain={gain:.3f}, kept/n^4={np.median(Rc['kept'][-50:])/n**4:.4f}")
    else:
        print(f"  frozen at k={k0}, then delta ratio = {1-alpha:.2f}")
    print("  max|eps| (hartree) at k: " + ", ".join(
        f"{k}: {Rc['emax'][k]:.2e}" for k in (25, 50, 100, 150, 199, 299) if k < len(dl)))

# ---- start inside the freezing region: exact first build, Qmax^2 delta_1 = 0.9 tau ----
trial = Ds + 1e-6 * (D0 - Ds)
step = 0.5 * amax(aufbau(h + G(trial))[0] - trial)
Rf = run(0.5, 60, start=Ds + 1e-6 * (0.9 * tau / (Wmax * step)) * (D0 - Ds), tau0=0.0)
assert freeze_step(Rf) == 1 and 10 * Rf['app'] < Rf['true']
report(f"seeded alpha=0.5, delta_1={Rf['delta'][1]:.2e}, frozen k=1", Rf)

# ---- rebuild rules at alpha = 0.5 ----
Rp, Rb, Rs = run(0.5, 200, period=10), run(0.5, 200, tol=eta), run(0.5, 200, switch=1e-6)
assert max(Rp['emax']) <= 1.5 * n * n * tau * 10 and max(Rb['emax']) <= eta + SLACK
assert Rs['delta'][-1] < 1e-10                           # full builds restore convergence
assert abs(amax(Rs['eps']) - eps_full) < 3 * tau         # floor, up to a mask flip
report("rebuild every 10", Rp)
report("rebuild at bound>eta", Rb)
report("full builds once delta<1e-6", Rs)

# ---- orders of the energy error with a magnified eps ----
sv, U = eigh(S); Xo = U @ np.diag(sv**-0.5) @ U.T
u = 0.5 * (R['eps'] + R['eps'].T); u /= np.linalg.norm(Xo @ u @ Xo, 2)
sec = []
for s in (1e-3, 2e-3):
    P, _ = exact_scf(h + s * u, Ds)
    var, pred = energy(P) - Es, -0.5 * s * np.sum((P - Ds) * u)
    assert var > 0 and abs(var / pred - 1) < 0.05        # difference is third order
    sec.append(var)
    print(f"|eps|={s:.0e}: E[P]-E*={var:.4e}, -Tr(dD eps)/2={pred:.4e}, Tr(D*eps)/2={0.5*s*np.sum(Ds*u):.4e} hartree")
assert abs(sec[1] / sec[0] - 4) < 0.2
print(f"doubling eps multiplies E[P]-E* by {sec[1]/sec[0]:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
1 hartree = 27.211386 eV, 1 bohr = 0.529177 angstrom, tau = 1e-08 hartree
model: a0=0.25 bohr^-2, a=2.0 bohr=1.0584 angstrom, N=20, Q0^2=0.5642 hartree
 delta=1e+00 L=17.848 rho^2=35.697 kept=33280 continuum=34120
 delta=1e-02 L=13.243 rho^2=26.486 kept=28056 continuum=26364
 delta=1e-04 L=8.638 rho^2=17.276 kept=18940 continuum=18029
 delta=1e-06 L=4.033 rho^2=8.066 kept=8836 continuum=8946
d=3, rho^2=400: lattice count / (pi^3 rho^6/6) = 1.0050
one mode wC=0.03 hartree r=0.5: k_w=22, neglected/tau=1.431, 1/(1-r)=2.0
one mode wC=0.03 hartree r=0.9: k_w=142, neglected/tau=9.540, 1/(1-r)=10.0
H10: d1=0.74, d2=1.5 angstrom (1.3984, 2.8346 bohr), n=20, n^4=160000
E* = -5.598062532 hartree = -152.33104 eV; HOMO = -0.514502 hartree = -14.0003 eV
Qmax^2 = 1.0766 hartree, max|D*| = 0.2169, 1.5 n^2 tau = 6.0e-06 hartree
full build at D*: kept=76864 (0.4804), max|eps|=1.916e-07, bound=5.556e-07 hartree
eta = 10 x full-build bound = 5.556e-06 hartree; tau/Qmax^2 = 9.289e-09
[open loop alpha=0.5] r=0.6409, 1/(1-r)=2.79, C=1.581e-01, kept=0 from k=36, mean cost=0.507 full
  saturated max|eps|=1.961e-07, bound=5.292e-06 hartree, max per-term Schwarz bound on neglect=4.52 tau
[open loop alpha=0.1] r=0.9291, 1/(1-r)=14.10, C=2.181e-02, kept=0 from k=183, mean cost=0.448 full
  saturated max|eps|=1.614e-06, bound=2.887e-05 hartree, max per-term Schwarz bound on neglect=23.68 tau
saturated eps ratio alpha 0.1/0.5 = 8.23
open loop alpha=0.1: k, delta_k, kept/n^4, max|eps|, bound (hartree)
    0 3.463e-01 0.4672 7.369e-08 2.340e-07
    1 2.026e-02 0.4369 7.488e-08 2.967e-07
   25 2.336e-03 0.3710 1.251e-06 7.972e-06
   50 3.072e-04 0.3081 1.574e-06 1.194e-05
  100 9.609e-06 0.2036 1.634e-06 1.850e-05
  150 2.494e-07 0.0678 1.611e-06 2.296e-05
  200 6.099e-09 0.0000 1.614e-06 2.801e-05
[closed alpha=0.5] steps=200, rebuilds=0, cost=59.0 full, last delta=7.54e-07
  max|eps|=4.719e-06, bound=7.203e-05, comm app=4.3e-08, true=4.17e-06 hartree
  E_rep-E*=3.6434e-06 hartree=9.914e-05 eV, Tr(D*eps)/2=3.6434e-06 hartree, dHOMO=2.89e-05 eV
  not frozen; last 50 steps: median delta=82.54 tau, mean gain=0.997, kept/n^4=0.1203
  max|eps| (hartree) at k: 25: 2.02e-07, 50: 5.23e-07, 100: 1.92e-06, 150: 3.47e-06, 199: 4.72e-06
[closed alpha=0.1] steps=300, rebuilds=0, cost=115.9 full, last delta=7.87e-07
  max|eps|=3.927e-06, bound=8.790e-05, comm app=3.5e-07, true=5.76e-06 hartree
  E_rep-E*=-4.2321e-06 hartree=-1.152e-04 eV, Tr(D*eps)/2=-4.2321e-06 hartree, dHOMO=3.39e-05 eV
  not frozen; last 50 steps: median delta=80.40 tau, mean gain=0.999, kept/n^4=0.1183
  max|eps| (hartree) at k: 25: 1.25e-06, 50: 1.57e-06, 100: 1.64e-06, 150: 1.64e-06, 199: 1.70e-06, 299: 3.94e-06
[seeded alpha=0.5, delta_1=8.36e-09, frozen k=1] steps=15, rebuilds=0, cost=2.1 full, last delta=1.02e-12
  max|eps|=5.079e-09, bound=6.479e-07, comm app=2.2e-13, true=2.44e-09 hartree
  E_rep-E*=1.8589e-08 hartree=5.058e-07 eV, Tr(D*eps)/2=1.8589e-08 hartree, dHOMO=2.33e-07 eV
[rebuild every 10] steps=200, rebuilds=19, cost=74.2 full, last delta=7.28e-07
  max|eps|=2.088e-07, bound=3.553e-06, comm app=3.8e-08, true=2.14e-07 hartree
  E_rep-E*=-1.7972e-07 hartree=-4.890e-06 eV, Tr(D*eps)/2=-1.7972e-07 hartree, dHOMO=-4.24e-07 eV
[rebuild at bound>eta] steps=200, rebuilds=12, cost=70.3 full, last delta=1.03e-06
  max|eps|=1.929e-07, bound=9.955e-07, comm app=4.3e-08, true=1.21e-07 hartree
  E_rep-E*=1.0950e-07 hartree=2.980e-06 eV, Tr(D*eps)/2=1.0950e-07 hartree, dHOMO=7.45e-07 eV
[full builds once delta<1e-6] steps=58, rebuilds=30, cost=47.7 full, last delta=1.00e-12
  max|eps|=1.916e-07, bound=5.556e-07, comm app=3.5e-13, true=1.07e-07 hartree
  E_rep-E*=3.2123e-08 hartree=8.741e-07 eV, Tr(D*eps)/2=3.2123e-08 hartree, dHOMO=3.58e-07 eV
|eps|=1e-03: E[P]-E*=9.6018e-10, -Tr(dD eps)/2=9.6007e-10, Tr(D*eps)/2=-1.9159e-05 hartree
|eps|=2e-03: E[P]-E*=3.8424e-09, -Tr(dD eps)/2=3.8416e-09, Tr(D*eps)/2=-3.8319e-05 hartree
doubling eps multiplies E[P]-E* by 4.002
ALL CHECKS PASSED
```
